# Exchange-correlation stress in local-density and gradient-corrected functionals: a program that tests the result

```python
"""Exchange-correlation (xc) stress of a periodic solid under homogeneous strain.

Result under test, for E_xc = integral of f(n, g), g = |grad n|^2:
  stress_ab = delta_ab <f - n f_n - 2 g f_g> - 2 <f_g d_a n d_b n>
n: electron density; f_n, f_g: partial derivatives of f; <..>: cell average;
stress_ab = (1/volume) dE/dstrain_ab, positive in tension.
In the local-density approximation (LDA) f_g = 0 and the stress is isotropic.
Checks: finite strain differences of E_xc for a low-symmetry density, and of
the self-consistent total energy of biaxially strained silicon (plane waves).
Atomic units inside; stresses are printed in GPa.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.linalg import eigh
from scipy.special import erfc
from pyscf.dft import libxc
from pyscf.pbc import gto

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
GPA = HARTREE / BOHR**3 / 1e9
PI = np.pi
N = 24                                   # grid points along each cell vector
SHAPE = (N, N, N)
freq = np.rint(np.fft.fftfreq(N) * N).astype(int)
LABELS = np.stack(np.meshgrid(freq, freq, freq, indexing="ij"), -1).reshape(-1, 3)
DERIV_LABELS = np.where(np.abs(LABELS) == N // 2, 0, LABELS)
FRAC = (LABELS % N) / N                  # fractional coordinates of the grid
TAU = np.ones(3) / 8                     # atoms at +TAU and -TAU (fractional)
TRACELESS = np.diag([0.5, 0.5, -1.0])    # strain mode conjugate to s_xx - s_zz
LDA, PBE = "lda,vwn", "pbe,pbe"


def triples(k):
    return np.array(list(itertools.product(range(-k, k + 1), repeat=3)))


def recip(cell):
    return 2 * PI * np.linalg.inv(cell).T


def volume(cell):
    return abs(np.linalg.det(cell))


def deform(cell, strain):
    return cell @ (np.eye(3) + strain).T


def deviator(t):
    return 0.5 * (t[0, 0] + t[1, 1]) - t[2, 2]


def gradient(cell, n):
    g = DERIV_LABELS @ recip(cell)
    nk = fftn(n.reshape(SHAPE)).ravel()
    return np.array([ifftn((1j * g[:, a] * nk).reshape(SHAPE)).real.ravel()
                     for a in range(3)])


def xc_parts(xc, n, grad):
    """Return f, f_n and f_g on the grid."""
    if xc == LDA:
        e, v = libxc.eval_xc(xc, n, spin=0, deriv=1)[:2]
        return n * np.ravel(e), np.ravel(v[0]), np.zeros_like(n)
    rho = np.ascontiguousarray(np.vstack([n[None, :], grad]))
    e, v = libxc.eval_xc(xc, rho, spin=0, deriv=1)[:2]
    return n * np.ravel(e), np.ravel(v[0]), np.ravel(v[1])


def xc_energy(xc, cell, n):
    return volume(cell) * np.mean(xc_parts(xc, n, gradient(cell, n))[0])


def xc_potential(xc, cell, n):
    grad = gradient(cell, n)
    _, fn, fg = xc_parts(xc, n, grad)
    if xc == LDA:
        return fn
    return fn - sum(gradient(cell, 2 * fg * grad[a])[a] for a in range(3))


def xc_stress(xc, cell, n):
    """Derived formula: isotropic number and gradient tensor."""
    grad = gradient(cell, n)
    f, fn, fg = xc_parts(xc, n, grad)
    iso = np.mean(f - n * fn - 2 * np.sum(grad**2, axis=0) * fg)
    return iso, -2 * (grad * fg) @ grad.T / n.size


# ---------- small plane-wave program for two silicon atoms ----------
def plane_waves(cutoff, kpoints, cell):
    """Fixed integer labels: the same set is kept when the cell is strained."""
    out = []
    box = triples(7)
    for k in kpoints:
        kin = 0.5 * np.sum(((box + k) @ recip(cell))**2, axis=1)
        m = box[kin < cutoff]
        d = (m[:, None, :] - m[None, :, :]) % N
        w = m % N
        out.append((m + k, (w[:, 0] * N + w[:, 1]) * N + w[:, 2],
                    (d[..., 0] * N + d[..., 1]) * N + d[..., 2]))
    return out


def one_body(cell, pp, labels):
    """Kinetic energy plus the separable nonlocal pseudopotential."""
    q = labels @ recip(cell)
    q2 = np.sum(q**2, axis=1)
    h = np.diag(0.5 * q2)
    phase = 2 * PI * labels @ TAU
    for l, (r, count, coupling) in enumerate(pp[5:]):
        if count == 0:
            continue
        assert (l == 0 and count <= 2) or (l == 1 and count == 1)
        x2 = q2 * r * r
        gauss = PI**1.25 * np.exp(-x2 / 2) / np.sqrt(volume(cell))
        if l == 0:
            radial = [4 * np.sqrt(2) * r**1.5 * gauss,
                      8 * np.sqrt(2 / 15) * r**1.5 * (3 - x2) * gauss][:count]
            angular = [np.full(len(q), np.sqrt(1 / (4 * PI)))]
        else:
            radial = [8 / np.sqrt(3) * r**2.5 * gauss]
            angular = [np.sqrt(3 / (4 * PI)) * q[:, a] for a in range(3)]
        for ang in angular:
            for trig in (np.cos(phase), np.sin(phase)):
                p = np.array(radial).T * (ang * trig)[:, None]
                h += 2 * p @ np.array(coupling) @ p.T
    return h


def ionic_potential(cell, pp):
    z, r, c = sum(pp[0]), pp[1], list(pp[3]) + [0.0, 0.0]
    assert pp[2] <= 2
    g2 = np.sum((LABELS @ recip(cell))**2, axis=1)
    x2 = g2 * r * r
    v = (2 * PI)**1.5 * r**3 * np.exp(-x2 / 2) * (c[0] + c[1] * (3 - x2))
    v[1:] -= 4 * PI * z * np.exp(-x2[1:] / 2) / g2[1:]
    v[0] += 2 * PI * z * r * r
    return v * 2 * np.cos(2 * PI * LABELS @ TAU) / volume(cell)


def hartree_kernel(cell):
    g2 = np.sum((LABELS @ recip(cell))**2, axis=1)
    g2[0] = 1.0
    kernel = 4 * PI / g2
    kernel[0] = 0.0
    return kernel


def ion_ion(cell, z, eta=0.5):
    shifts = triples(3) @ cell
    r0 = np.linalg.norm(shifts, axis=1)
    r0 = r0[r0 > 1e-9]
    r1 = np.linalg.norm(shifts + 2 * TAU @ cell, axis=1)
    e = z * z * (np.sum(erfc(eta * r0) / r0) + np.sum(erfc(eta * r1) / r1))
    m = triples(7)
    m = m[np.any(m != 0, axis=1)]
    g2 = np.sum((m @ recip(cell))**2, axis=1)
    s2 = 4 * np.cos(2 * PI * m @ TAU)**2
    e += 2 * PI * z * z / volume(cell) * np.sum(s2 * np.exp(-g2 / (4 * eta**2)) / g2)
    return e - 2 * z * z * eta / np.sqrt(PI) - PI * (2 * z)**2 / (2 * volume(cell) * eta**2)


def energy_without_xc(cell, pp, waves, coeffs, charge):
    """charge = density times volume, unchanged when orbitals follow the strain."""
    e = ion_ion(cell, sum(pp[0]))
    for (labels, _, _), c in zip(waves, coeffs):
        e += 2 / len(waves) * np.sum(c * (one_body(cell, pp, labels) @ c))
    vol = volume(cell)
    nk = fftn((charge / vol).reshape(SHAPE)).ravel() / N**3
    e += vol * np.sum(nk.real * ionic_potential(cell, pp))
    return e + 0.5 * vol * np.sum(hartree_kernel(cell) * np.abs(nk)**2)


def solve(cell, pp, xc, waves, charge=None):
    """Self-consistent solution; returns energy, orbitals and density*volume."""
    vol = volume(cell)
    n = np.full(N**3, 8.0 / vol) if charge is None else charge / vol
    fixed = [one_body(cell, pp, w[0]) for w in waves]
    vion, kernel = ionic_potential(cell, pp), hartree_kernel(cell)
    inputs, residuals = [], []
    for _ in range(50):
        nk = fftn(n.reshape(SHAPE)).ravel() / N**3
        vx = xc_potential(xc, cell, np.maximum(n, 1e-6))
        v = vion + (kernel * nk + fftn(vx.reshape(SHAPE)).ravel() / N**3).real
        out, coeffs = np.zeros(N**3), []
        for h0, (_, place, diff) in zip(fixed, waves):
            c = eigh(h0 + v[diff], subset_by_index=[0, 3], check_finite=False)[1]
            box = np.zeros((4, N**3), dtype=complex)
            box[:, place] = c.T
            u = ifftn(box.reshape((4,) + SHAPE), axes=(1, 2, 3)) * N**3
            out += 2 / len(waves) / vol * np.sum(u.real**2 + u.imag**2, axis=0).ravel()
            coeffs.append(c)
        res = out - n
        if np.max(np.abs(res)) < 2e-7:
            break
        inputs, residuals = (inputs + [n])[-6:], (residuals + [res])[-6:]
        if len(inputs) > 1:
            dr = np.array([res - r for r in residuals[:-1]]).T
            dx = np.array([n - x for x in inputs[:-1]]).T
            w = np.linalg.lstsq(dr, res, rcond=None)[0]
            n = n - dx @ w + 0.6 * (res - dr @ w)
        else:
            n = n + 0.6 * res
    else:
        raise AssertionError("self-consistency not reached")
    energy = energy_without_xc(cell, pp, waves, coeffs, out * vol)
    return energy + xc_energy(xc, cell, out), coeffs, out * vol


# ---------- check 1: all nine strain components, low-symmetry density ----------
tri = np.array([[6.0, 0.4, -0.3], [1.1, 7.0, 0.5], [-0.6, 0.9, 5.5]])
s = 2 * PI * FRAC
model_n = 0.03 * np.exp(0.9 * np.cos(s[:, 0]) + 0.6 * np.cos(s[:, 1] - s[:, 0] + 0.4)
                        + 0.5 * np.cos(s[:, 2] + s[:, 1] + 1.0))
model = {}
for xc in (LDA, PBE):
    numeric = np.zeros((3, 3))
    for a, b in itertools.product(range(3), repeat=2):
        e = []
        for step in (1e-4, -1e-4):
            strain = np.zeros((3, 3))
            strain[a, b] = step
            cell = deform(tri, strain)
            e.append(xc_energy(xc, cell, model_n * volume(tri) / volume(cell)))
        numeric[a, b] = (e[0] - e[1]) / 2e-4 / volume(tri)
    iso, tensor = xc_stress(xc, tri, model_n)
    error = np.max(np.abs(numeric - iso * np.eye(3) - tensor)) * GPA
    assert error < 1e-3, error
    model[xc] = (numeric * GPA, error)
lda_num = model[LDA][0]
assert np.max(np.abs(lda_num - np.eye(3) * np.trace(lda_num) / 3)) < 1e-3
assert abs(model[PBE][0][0, 1]) > 0.01
# integration by parts: <n v_xc> against <n f_n + 2 g f_g>
grad = gradient(tri, model_n)
_, fn, fg = xc_parts(PBE, model_n, grad)
by_parts = np.mean(model_n * fn + 2 * np.sum(grad**2, axis=0) * fg)
assert abs(np.mean(model_n * xc_potential(PBE, tri, model_n)) - by_parts) < 1e-9

# ---------- silicon film: geometry, pseudopotentials, wave vectors ----------
A_NM, E_PAR, E_PERP = 0.543, 0.010, -0.0077
a0 = A_NM * 1e-9 / BOHR
cubic = a0 / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
film = deform(cubic, np.diag([E_PAR, E_PAR, E_PERP]))
vol = volume(film)
pps = {}
for xc, name in ((LDA, "gth-pade"), (PBE, "gth-pbe")):
    c = gto.Cell()
    c.unit, c.a, c.verbose = "B", film, 0
    c.atom = [["Si", tuple(TAU @ film)], ["Si", tuple(-TAU @ film)]]
    c.basis, c.pseudo = "gth-szv", name
    c.build()
    pps[xc] = c._pseudo["Si"]
    assert abs(c.energy_nuc() - ion_ion(film, sum(pps[xc][0]))) < 1e-5

keys = set()
for i, j, l in itertools.product((-3, -1, 1, 3), repeat=3):
    p = np.array([(j + l) // 2, (i + l) // 2, (i + j) // 2])
    keys.add(min(tuple(int(x) for x in p % 4), tuple(int(x) for x in -p % 4)))
kmesh = np.array(sorted(keys)) / 4
assert len(kmesh) == 16
CUT, CUT_HIGH = 6.0, 9.0
waves = plane_waves(CUT, kmesh, cubic)

# ---------- check 2: relaxed total energy against the derived deviator ----------
result = {}
for xc in (LDA, PBE):
    pp = pps[xc]
    _, coeffs, charge = solve(film, pp, xc, waves)
    h = 3e-4
    ep, em = [solve(deform(film, t * TRACELESS), pp, xc, waves, charge)[0]
              for t in (h, -h)]
    total = (ep - em) / (2 * h) / vol * GPA
    k = 1e-3
    e = [energy_without_xc(deform(film, t * k * TRACELESS), pp, waves, coeffs, charge)
         for t in (-2, -1, 1, 2)]
    rest = (e[0] - 8 * e[1] + 8 * e[2] - e[3]) / (12 * k) / vol * GPA
    iso, tensor = xc_stress(xc, film, charge / vol)
    result[xc] = dict(total=total, rest=rest, iso=iso * GPA, tensor=tensor * GPA,
                      dev=deviator(tensor) * GPA, charge=charge)
    assert abs(total - rest - result[xc]["dev"]) < 2e-4, (xc, total, rest, result[xc]["dev"])
    assert total > 0
lda, pbe = result[LDA], result[PBE]
assert abs(pbe["dev"]) > 1e-3
n_pbe = pbe["charge"] / vol
dev_x = deviator(xc_stress("pbe,", film, n_pbe)[1]) * GPA
dev_c = deviator(xc_stress(",pbe", film, n_pbe)[1]) * GPA
assert abs(dev_x + dev_c - pbe["dev"]) < 1e-5

# ---------- check 3: the gradient tensor is isotropic in the cubic crystal ----------
charge0 = solve(cubic, pps[PBE], PBE, waves, pbe["charge"])[2]
tensor0 = xc_stress(PBE, cubic, charge0 / volume(cubic))[1] * GPA
cubic_error = np.max(np.abs(tensor0 - np.eye(3) * np.trace(tensor0) / 3))
assert cubic_error < 1e-3, cubic_error

# ---------- check 4: a rigid core makes even the LDA term anisotropic ----------
CORE_Q, CORE_W = 1.0, 0.6                # electrons per atom, Gaussian width (bohr)


def rigid_core(cell):
    """Core density and sum over atoms of x_b d_a n_core, x measured from the atom."""
    dens, moment = np.zeros(N**3), np.zeros((3, 3, N**3))
    for shift in triples(1):
        for sign in (1, -1):
            x = ((FRAC - shift - sign * TAU) @ cell).T
            g = CORE_Q * np.exp(-np.sum(x**2, axis=0) / (2 * CORE_W**2))
            g /= (2 * PI * CORE_W**2)**1.5
            dens += g
            moment -= x[:, None] * x[None, :] * g / CORE_W**2
    return dens, moment


core, moment = rigid_core(film)
v_core = xc_potential(LDA, film, lda["charge"] / vol + core)
core_dev = deviator(np.mean(v_core * moment, axis=2)) * GPA
e = []
for t in (1e-4, -1e-4):
    cell = deform(film, t * TRACELESS)
    e.append(xc_energy(LDA, cell, lda["charge"] / volume(cell) + rigid_core(cell)[0]))
core_numeric = (e[0] - e[1]) / 2e-4 / vol * GPA
assert abs(core_numeric - core_dev) < 1e-3, (core_numeric, core_dev)
assert abs(core_dev) > 2e-3

# ---------- size of what the example leaves out ----------
high = plane_waves(CUT_HIGH, kmesh, cubic)
q_high = solve(film, pps[PBE], PBE, high, pbe["charge"])[2]
dev_high = deviator(xc_stress(PBE, film, q_high / vol)[1]) * GPA
gamma_mesh = np.array(list(itertools.product((0, 0.5), repeat=3)))
q_gamma = solve(film, pps[PBE], PBE, plane_waves(CUT, gamma_mesh, cubic), pbe["charge"])[2]
dev_gamma = deviator(xc_stress(PBE, film, q_gamma / vol)[1]) * GPA
EXPANSION_DIFF, COOLING = 0.5e-6, 600.0  # rough 1/K and K
thermal = EXPANSION_DIFF * COOLING
SURFACE, THICK = 1.0, 20.0               # rough N/m and nm

print("LOW-SYMMETRY MODEL DENSITY (finite strain differences)")
for xc, name in ((LDA, "LDA"), (PBE, "PBE")):
    t, err = model[xc]
    print(f"{name} xc stress xx, yy, zz: {t[0,0]:.3f}, {t[1,1]:.3f}, {t[2,2]:.3f} GPa")
    print(f"{name} xc stress xy, yz, xz: {t[0,1]+0:.4f}, {t[1,2]+0:.4f}, {t[0,2]+0:.4f} GPa")
    print(f"{name} largest formula error: {err:.1e} GPa")
print("STRAINED SILICON FILM")
print(f"lattice constant (rough input): {A_NM:.3f} nm")
print(f"in-plane strain: {100*E_PAR:.2f} %; out-of-plane strain: {100*E_PERP:.2f} %")
print(f"strained two-atom cell volume: {vol*(BOHR*1e9)**3:.5f} nm^3")
print(f"plane-wave cutoff: {CUT*HARTREE/const.e:.1f} eV; wave vectors: {len(kmesh)}")
print(f"plane waves per wave vector: {min(len(w[0]) for w in waves)}"
      f" to {max(len(w[0]) for w in waves)}")
print(f"LDA isotropic xc stress: {lda['iso']:.3f} GPa")
print(f"PBE isotropic part: {pbe['iso']:.3f} GPa")
t = pbe["tensor"]
print(f"PBE gradient tensor xx, yy, zz: {t[0,0]:.4f}, {t[1,1]:.4f}, {t[2,2]:.4f} GPa")
print(f"PBE gradient tensor, one third of trace: {np.trace(t)/3:.4f} GPa")
print("DEVIATOR = stress_xx - stress_zz")
print(f"PBE gradient deviator, formula: {pbe['dev']:.5f} GPa")
print(f"PBE xc deviator from relaxed energies: {pbe['total']-pbe['rest']:.5f} GPa")
print(f"LDA xc deviator from relaxed energies: {lda['total']-lda['rest']:.1e} GPa")
print(f"exchange share: {dev_x:.5f} GPa; correlation share: {dev_c:.5f} GPa")
print(f"total deviator (not converged), LDA: {lda['total']:.4f} GPa; PBE: {pbe['total']:.4f} GPa")
print(f"PBE deviator of all non-xc terms (not converged): {pbe['rest']:.4f} GPa")
print(f"gradient deviator / total PBE deviator: {100*pbe['dev']/pbe['total']:.2f} %")
print(f"gradient deviator per unit (e_xx - e_zz): {pbe['dev']/(E_PAR-E_PERP):.3f} GPa")
print(f"unstrained cubic: gradient tensor diagonal {np.trace(tensor0)/3:.4f} GPa")
print(f"unstrained cubic: largest anisotropy {cubic_error:.1e} GPa")
print("SIZE OF NEGLECTED EFFECTS")
print(f"gradient deviator at {CUT_HIGH*HARTREE/const.e:.1f} eV cutoff: {dev_high:.5f} GPa")
print(f"gradient deviator, coarser 8-point mesh: {dev_gamma:.5f} GPa")
print(f"model core: {CORE_Q:.1f} electron per atom, width {CORE_W*BOHR*1e9:.4f} nm")
print(f"LDA deviator from rigid core (not converged), formula: {core_dev:.5f} GPa")
print(f"LDA deviator from rigid core (not converged), numeric: {core_numeric:.5f} GPa")
print(f"thermal mismatch inputs (rough): {EXPANSION_DIFF:.1e} 1/K, {COOLING:.0f} K")
print(f"thermal mismatch strain: {100*thermal:.3f} %, {100*thermal/E_PAR:.1f} % of misfit")
print(f"surface stress (rough) {SURFACE:.1f} N/m over {THICK:.0f} nm: {SURFACE/THICK:.3f} GPa")
print("every check passed")
```

Running it gives:

```
LOW-SYMMETRY MODEL DENSITY (finite strain differences)
LDA xc stress xx, yy, zz: 131.192, 131.192, 131.192 GPa
LDA xc stress xy, yz, xz: 0.0000, 0.0000, 0.0000 GPa
LDA largest formula error: 6.7e-07 GPa
PBE xc stress xx, yy, zz: 135.068, 132.086, 130.865 GPa
PBE xc stress xy, yz, xz: -2.3916, 0.1203, 0.8894 GPa
PBE largest formula error: 7.6e-07 GPa
STRAINED SILICON FILM
lattice constant (rough input): 0.543 nm
in-plane strain: 1.00 %; out-of-plane strain: -0.77 %
strained two-atom cell volume: 0.04052 nm^3
plane-wave cutoff: 163.3 eV; wave vectors: 16
plane waves per wave vector: 187 to 188
LDA isotropic xc stress: 78.327 GPa
PBE isotropic part: 77.771 GPa
PBE gradient tensor xx, yy, zz: 1.5305, 1.5305, 1.5801 GPa
PBE gradient tensor, one third of trace: 1.5470 GPa
DEVIATOR = stress_xx - stress_zz
PBE gradient deviator, formula: -0.04966 GPa
PBE xc deviator from relaxed energies: -0.04967 GPa
LDA xc deviator from relaxed energies: -1.0e-05 GPa
exchange share: -0.14946 GPa; correlation share: 0.09980 GPa
total deviator (not converged), LDA: 2.1174 GPa; PBE: 2.1422 GPa
PBE deviator of all non-xc terms (not converged): 2.1919 GPa
gradient deviator / total PBE deviator: -2.32 %
gradient deviator per unit (e_xx - e_zz): -2.806 GPa
unstrained cubic: gradient tensor diagonal 1.5600 GPa
unstrained cubic: largest anisotropy 3.4e-07 GPa
SIZE OF NEGLECTED EFFECTS
gradient deviator at 244.9 eV cutoff: -0.04548 GPa
gradient deviator, coarser 8-point mesh: -0.06250 GPa
model core: 1.0 electron per atom, width 0.0318 nm
LDA deviator from rigid core (not converged), formula: 0.02535 GPa
LDA deviator from rigid core (not converged), numeric: 0.02535 GPa
thermal mismatch inputs (rough): 5.0e-07 1/K, 600 K
thermal mismatch strain: 0.030 %, 3.0 % of misfit
surface stress (rough) 1.0 N/m over 20 nm: 0.050 GPa
every check passed
```
